Pulay Forces from the Overlap and Energy-Weighted Density Matrices

**1. Definitions and conventions**

The equations use atomic units; the worked forces are in eV/nm. The nuclei are fixed point charges Z_A at positions R_A, and the energy E includes their mutual repulsion. The force on atom A is Φ_A = −dE/dR_A, where R_A stands for any one Cartesian component.

The orbitals are expanded in real functions that ride rigidly on the atoms:

ψ_i = Σ_μ c_μi χ_μ,  S_μν = ⟨χ_μ|χ_ν⟩

A function on atom A depends on r − R_A, so its derivative with respect to the atomic position is ∂_Aχ_μ = −∇χ_μ. For a function on another atom, ∂_Aχ_μ = 0. The label μ∈A restricts a sum to functions on atom A.

The one-electron operator is h = −½∇² + v, with v = −Σ_A Z_A/|r − R_A|. Two matrices are built from the occupied orbitals, with n_i = 2 electrons in each:

P = Σ_i n_i c_i c_iᵀ,  W = Σ_i n_i ε_i c_i c_iᵀ

P is the density matrix and W the energy-weighted density matrix; ε_i is the orbital energy.

The Hellmann-Feynman force is what remains when only the operators are differentiated. The Pulay force is everything else. It will turn out that the term with W and S is one part of the Pulay force, and that a second part comes from the Hamiltonian matrix elements.

**2. One electron in one function**

Take one electron and one function χ, leaving out the nuclear repulsion for the moment. With H = ⟨χ|h|χ⟩ and S = ⟨χ|χ⟩ the energy is E = H/S. The quotient rule gives

dE/dR = (H′ − E S′)/S

Let χ be normalized at the geometry considered, so S = 1 there. The function appears twice in each integral and h is Hermitian, so

H′ = ⟨χ|∂v|χ⟩ + 2⟨∂χ|h|χ⟩
S′ = 2⟨∂χ|χ⟩

The force is therefore

Φ = −⟨χ|∂v|χ⟩ − 2⟨∂χ|h − E|χ⟩

The first term is the Hellmann-Feynman force and the second the Pulay force.

First limit: if χ is an eigenfunction of h, then (h − E)χ = 0 and the Pulay force vanishes.

Second limit: place a rigid, normalized, spherical function on a nucleus of charge Z at height R, in a uniform field. Let the electron have the extra potential energy gz, so that the nucleus has −ZgR. Kinetic energy and attraction to the nucleus do not change when function and nucleus move together. Hence

E = constant + gR − ZgR,  Φ = (Z − 1)g

Now take the parts separately. A spherical cloud exerts no net force on the nucleus at its centre, so the Hellmann-Feynman force is Zg, that of a bare nucleus. The Pulay force must be −g. Directly: S′ = 0, the kinetic and nuclear terms in 2⟨∂χ|h|χ⟩ vanish by symmetry, and the field term is

2⟨∂χ|gz|χ⟩ = g d⟨z⟩/dR = g

With its minus sign this is −g, as required.

For a neutral atom, Z = 1, the total force is zero while the Hellmann-Feynman force is g. The rigid cloud cannot polarize, so it does not pass the force on the electron to the nucleus; the Pulay term does that. Here the overlap term is zero, yet the Pulay force is not. The overlap term alone cannot be the full correction.

**3. One electron in several functions**

The coefficients now respond to the motion of the atoms. Let h also denote the matrix of the operator h. The lowest orbital obeys

hc = εSc,  cᵀSc = 1,  ε = cᵀhc

Differentiate the energy, using the symmetry of h:

ε′ = cᵀh′c + 2c′ᵀhc

The second term contains the unknown response c′. The eigenvalue equation turns it into 2ε c′ᵀSc. Differentiating the normalization gives

2c′ᵀSc + cᵀS′c = 0

so that

ε′ = cᵀh′c − ε cᵀS′c

The response has been eliminated: its effect on the energy is fixed by the requirement that the orbital stay normalized while the overlaps change.

As a limit, take two equivalent functions with h₁₁ = h₂₂ = α, h₁₂ = β, S₁₁ = S₂₂ = 1 and S₁₂ = s. The symmetric orbital has c₁ = c₂ = 1/√(2(1+s)) and ε = (α+β)/(1+s). The general formula gives

cᵀh′c = (α′+β′)/(1+s)
ε cᵀS′c = (α+β)s′/(1+s)²

Their difference is the direct derivative of (α+β)/(1+s).

**4. Interacting electrons**

For closed shells in Hartree-Fock theory the energy is

E = Σ P_μν h_μν + ½ Σ P_μν P_λσ [(μν|λσ) − ½(μσ|λν)] + V_nn

Here (μν|λσ) is the Coulomb integral between the products χ_μχ_ν and χ_λχ_σ, and V_nn is the nuclear repulsion. Varying P changes either of two equal factors in the second term, which cancels the ½:

dE = Σ F_μν dP_μν
F_μν = h_μν + Σ P_λσ [(μν|λσ) − ½(μσ|λν)]

F is the matrix of the Fock operator f. In the local density approximation (LDA) the exchange term is replaced by the energy ∫ρ e_xc(ρ) dr. Its variation is ∫v_xc δρ dr with v_xc = d(ρe_xc)/dρ, so dE = Σ F_μν dP_μν still holds, with f the Kohn-Sham operator.

When an atom moves, E changes explicitly through the integrals and implicitly through P:

dE/dR = (∂E/∂R at fixed P) + Tr(F P′)

With fixed occupations and FC = SCε, the implicit part follows as in Section 3, orbital by orbital:

Tr(F P′) = 2 Σ_i n_i c_i′ᵀF c_i
 = 2 Σ_i n_i ε_i c_i′ᵀS c_i
 = −Σ_i n_i ε_i c_iᵀS′c_i
 = −Tr(W S′)

W can also be written without orbital energies. From P = 2Σ_i c_i c_iᵀ and c_iᵀFc_j = ε_i δ_ij,

PFP = 4 Σ_i ε_i c_i c_iᵀ = 2W,  W = ½PFP

The identity was tested on an MgO molecule in restricted Hartree-Fock theory (RHF) with the 6-31G* basis, at a bond length of 0.180 nm. The d shells are taken in spherical form, five functions each. The conventional six Cartesian d functions give nearly the same total force but noticeably different Hellmann-Feynman and Pulay parts. P and S were differenced between bond lengths 0.002 bohr longer and shorter. Both Tr(F P′) and −Tr(W S′) came to −60.677 eV/nm.

**5. The explicit derivative and the full force**

At fixed P the operators v and V_nn move, and so do the functions. The moving operators give the Hellmann-Feynman force

Φ_A(HF) = Z_A Σ_{B≠A} Z_B (R_A − R_B)/|R_A − R_B|³
 + Z_A ∫ρ(r) (r − R_A)/|r − R_A|³ dr

In this equation R_A is the full position vector. The first term is repulsion by the other nuclei; the second is attraction toward the electrons. Together they are the nuclear charge times the electric field at the nucleus.

For the moving functions, the one-electron energy contains two functions per integral. Since P and h are symmetric, the two contributions are equal:

2 Σ_{μ∈A,ν} P_μν ⟨∂_Aχ_μ|h|χ_ν⟩

A two-electron integral contains four functions. Relabelling the indices makes all four contributions equal, and the prefactor ½ leaves 4 × ½ = 2:

2 Σ_{μ∈A,ν} P_μν Σ_λσ P_λσ [(∂_Aμ ν|λσ) − ½(∂_Aμ σ|λν)]

This is the two-electron part of f between ∂_Aχ_μ and χ_ν. For LDA, ∂_Aρ at fixed P is 2Σ_{μ∈A,ν} P_μν (∂_Aχ_μ)χ_ν, so the factor is again 2. The sum in either theory is

2 Σ_{μ∈A,ν} P_μν ⟨∂_Aχ_μ|f|χ_ν⟩

The overlap derivative also has two equal contributions. Since Φ = −dE/dR, the Hamiltonian part acquires a minus sign and the overlap part a plus sign:

Φ_A(Pulay) = −2 Σ_{μ∈A,ν} P_μν ⟨∂_Aχ_μ|f|χ_ν⟩
 + 2 Σ_{μ∈A,ν} W_μν ⟨∂_Aχ_μ|χ_ν⟩

Φ_A = Φ_A(HF) + Φ_A(Pulay)

Inserting the definitions of P and W gives an equivalent orbital form. Let δ_Aψ_i = Σ_{μ∈A} c_μi ∂_Aχ_μ be the change of an orbital when its coefficients are frozen. Then

Φ_A(Pulay) = −2 Σ_i n_i ⟨δ_Aψ_i|f − ε_i|ψ_i⟩

With one electron in one function this reduces to Section 2. If every ψ_i satisfied fψ_i = ε_iψ_i at all points of space, the Pulay force would vanish. In a finite basis the equation is guaranteed only when projected on the basis functions, and the Pulay force samples what is left over.

**6. Reading the forces in MgO**

Put Mg at the origin and O on the positive z axis. For the calculation of Section 4 the z forces in eV/nm are:

Mg: Hellmann-Feynman 551.4; Hamiltonian part −480.5; overlap part −60.7
O: Hellmann-Feynman 188.8; Hamiltonian part −259.7; overlap part +60.7

The sums are

Φ_Mg = 551.4 − 480.5 − 60.7 = 10.2 eV/nm
Φ_O = 188.8 − 259.7 + 60.7 = −10.2 eV/nm

The atoms attract, as expected for a bond longer than its equilibrium length. The force on O is −0.0199 hartree/bohr. Energy differences over the same ±0.002 bohr give −10.235 eV/nm, against −10.236 eV/nm from the formula. The total is a small remainder of two large terms. Adding the overlap part alone to the Hellmann-Feynman force on O would give 188.8 + 60.7 = 249.5 eV/nm, further from the correct value than no correction at all.

The overlap parts are opposite for a simple reason. Overlaps between functions on the same atom do not change, and those between the atoms depend on their relative position. Moving Mg therefore changes S by the negative of what moving O does.

Without external fields, moving all nuclei and functions together leaves E unchanged, so the total forces must sum to zero. The Hellmann-Feynman forces sum to 740.2 eV/nm, and the Hamiltonian parts to −480.5 − 259.7 = −740.2 eV/nm. Used alone, the Hellmann-Feynman forces would push the isolated molecule along its own axis.

The atom in a uniform field suggests a possible reason for their size. Divided by the nuclear charge, the force on Mg is 551.4/12 = 46 eV/nm per unit charge. A single negative elementary charge at the distance of the O nucleus would give 1.44/0.180² = 44 eV/nm, where 1.44 eV nm is the Coulomb constant times the squared elementary charge. For O the same division gives 188.8/8 = 24 eV/nm, about half of this estimate, so only the order of magnitude carries weight, not the close agreement for Mg. A core too rigid to screen its nucleus from a neighbouring ion would give fields of this order, but the calculations do not test that explanation.

**7. When the residual lies inside the basis**

Suppose the derivative of a basis function can itself be written in the basis, ∂_Aχ_μ = Σ_λ a_λ χ_λ. Then

⟨∂_Aχ_μ|f − ε_i|ψ_i⟩ = Σ_λ a_λ [(F − ε_iS)c_i]_λ = 0

Such a function contributes nothing to the Pulay force. Functions that do not move with the atoms, such as plane waves in a fixed cell, have ∂_Aχ_μ = 0 and also contribute nothing.

This was tested with the small STO-3G basis, which has 14 functions for MgO. Adding functions that span all their derivatives raised the number to 50. The bond length stayed at 0.180 nm. The largest residual of the original functions fell from 17 to 3×10⁻⁸ atomic units, which is zero to numerical accuracy.

The Pulay force on Mg changed from −553 to +68 eV/nm, and that on O from −558 to +3 eV/nm. It did not vanish, because the added functions have derivatives of their own outside the basis. Their largest residual is 23 atomic units, larger than the original 17. Residuals enter the force multiplied by orbital coefficients, so a large residual of a weakly occupied function can matter little. The comparison supports the general idea that missing flexibility causes the Pulay force. It does not isolate the core, since valence derivatives were added as well.

**8. Where the formula fails**

The elimination of P′ used self-consistent orbitals. Consider a small error that mixes an empty orbital a into an occupied orbital i with amplitude κ. To first order,

δP = 2κ(c_a c_iᵀ + c_i c_aᵀ)
δE = Tr(F δP) = 4κ c_aᵀF c_i = 4κε_i c_aᵀS c_i = 0

The energy error begins at order κ². The force has no such stationarity, so its error is in general of order κ.

To test this, the RHF density was computed in a uniform field of 0.001 atomic units along the bond, about 0.5 V/nm, and then used in the field-free energy and force formulas with W = ½PFP. The energy was wrong by 1.4 meV and the force on O by 1.2 eV/nm, which is 12% of the total force. Halving the field reduced the energy error by a factor of 4.03 and the force error by 2.00. A converged energy is therefore weak evidence of a converged force.

Two further conditions matter. If occupations change with geometry, P′ contains the extra term Σ_i n_i′c_i c_iᵀ, which adds Σ_i ε_i n_i′ to dE/dR. If the functions change shape as well as position, their full derivatives must replace ∂_Aχ_μ, and the sums must include every function that depends on R_A, whichever atom carries it.

In LDA the integrals over v_xc are evaluated on a grid that moves with the atoms, while the formula assumes exact integration. At the same bond length and in 6-31G*, the formula gives −13.983 eV/nm for O, and energy differences over ±0.01 bohr give −13.979 eV/nm. The mismatch of 0.004 eV/nm comes almost entirely from the finite step; on this grid the neglected motion of the grid contributes less than 0.001 eV/nm.

The LDA Pulay force on O is −107 eV/nm, against −199 eV/nm in RHF with the same basis. The size of the correction thus depends on the electronic method as well as on the basis. The calculations do not identify the reason.

**9. The energy minimum and the scale of the error**

Interpolating the total RHF forces puts the energy minimum at a bond length of 0.1738 nm, with a stiffness k = 2060 eV/nm². The force left on O there is −0.034 eV/nm, so the minimum is displaced by about 0.034/2060 = 2×10⁻⁵ nm from the interpolated point. The Hellmann-Feynman forces at that geometry are 602 eV/nm on Mg and 205 eV/nm on O. A relaxation that used them alone would not stop at the energy minimum.

A physical scale for comparison is the force fluctuation of the vibrating bond at 600 K, a rough growth temperature for oxide films. In a harmonic oscillator half the mean energy is potential energy. With ⟨E⟩ = (ħω/2)coth(ħω/2k_BT) and force −kx,

F_rms² = k²⟨x²⟩ = k⟨E⟩ = k(ħω/2)coth(ħω/2k_BT)

The vibrational quantum is ħω = 0.0945 eV and k_BT is about 0.052 eV, so zero-point motion is not negligible. The result is F_rms = 11.6 eV/nm. The spurious force on Mg is roughly 50 times as large.

**10. The model beside real oxide growth**

The Pulay formula differentiates the chosen model correctly; it does not improve the model. With the bond held at 0.180 nm, replacing 6-31G* by def2-TZVP without its f functions changes the RHF force on O from −10.2 to −14.3 eV/nm. The Pulay force falls in magnitude from 199 to 109 eV/nm but remains much larger than the total.

Electron correlation matters as much. In 6-31G*, with the six lowest orbitals uncorrelated, CCSD gives −0.7 eV/nm and CCSD(T) gives −5.1 eV/nm. Triple excitations thus change the force by 4.4 eV/nm, and this sequence does not establish a converged value. The closed-shell RHF solution is also not the lowest Hartree-Fock solution of this molecule: an unrestricted solution with broken spin symmetry lies lower and gives a much smaller force, and the coupled-cluster values are built on the closed-shell reference. The force formula needs only a self-consistent solution, so the tests above stand. The RHF force should be read as a test of the derivative, with a physical uncertainty comparable to its own size.

A growing MgO film breaks a further assumption, that of an isolated molecule. In the crystal each ion has six neighbours at roughly 0.21 nm, and at an ideal bulk site inversion symmetry makes the Hellmann-Feynman and Pulay forces vanish separately. At a surface, a step or an adsorbed molecule that symmetry is absent and both must be computed. Their size there was not calculated, and the molecular numbers should not be transferred. What carries over is the condition for using them: with atom-centred functions, structural relaxation by this formula needs both parts of the Pulay force, a self-consistent density, and a basis and electronic method checked for the forces themselves. The numerical output lists the values used here.

Values computed for the example and the checks

```
MgO molecule, RHF/6-31G*; positive force points from Mg to O
Bond length: 0.180 nm
Total energy: -7464.666 eV
Mg Hellmann-Feynman force: 551.407 eV/nm
Mg Pulay, Hamiltonian part: -480.494 eV/nm
Mg Pulay, overlap part: -60.677 eV/nm
Mg Pulay force: -541.172 eV/nm
Mg total force: 10.236 eV/nm
O Hellmann-Feynman force: 188.788 eV/nm
O Pulay, Hamiltonian part: -259.701 eV/nm
O Pulay, overlap part: 60.677 eV/nm
O Pulay force: -199.023 eV/nm
O total force: -10.236 eV/nm
O total force: -0.019905 hartree/bohr
O force from energy differences: -10.235 eV/nm
O bare-charge force, frozen density: 188.788 eV/nm
Sum of Hellmann-Feynman forces: 740.195 eV/nm
Tr(F dP/dR): -60.677 eV/nm
-Tr(W dS/dR): -60.677 eV/nm
LDA O Pulay force: -106.892 eV/nm
LDA O total force: -13.983 eV/nm
LDA O force from energy differences: -13.979 eV/nm
STO-3G functions: 14 (count)
STO-3G plus derivatives: 50 (count)
Largest residual, STO-3G: 1.696e+01 a.u.
Same functions, enlarged basis: 3.087e-08 a.u.
Added functions, enlarged basis: 2.295e+01 a.u.
STO-3G Mg Pulay force: -552.985 eV/nm
STO-3G O Pulay force: -558.061 eV/nm
Enlarged Mg Pulay force: 68.056 eV/nm
Enlarged O Pulay force: 3.214 eV/nm
Energy error, perturbed density: 1.377e-03 eV
O force error, perturbed density: 1.208e+00 eV/nm
Energy error ratio on halving: 4.029 (ratio)
Force error ratio on halving: 2.003 (ratio)
Bond length at energy minimum: 0.17380 nm
O total force there: -0.034 eV/nm
Mg Hellmann-Feynman force there: 602.212 eV/nm
O Hellmann-Feynman force there: 205.122 eV/nm
CCSD/6-31G* O force: -0.674 eV/nm
CCSD(T)/6-31G* O force: -5.119 eV/nm
def2-TZVP without f, O Pulay force: -108.896 eV/nm
def2-TZVP without f, O total force: -14.290 eV/nm
Rough growth temperature: 600 K
Bond stiffness: 2060.2 eV/nm^2
Vibrational quantum: 0.0945 eV
RMS harmonic force at that temperature: 11.603 eV/nm
```
